# The WKB exponent for direct tunnelling through a trapezoidal gate barrier: a numerical check

```python
"""WKB exponent B of direct tunnelling, T ~ exp(-B), trapezoidal barrier.

Result under test, for oxide drop V not above barrier height phi:
  B = 4 sqrt(2m) t / (3 hbar V) * (phi^1.5 - (phi - V)^1.5)
with rectangular limit 2 t sqrt(2 m phi)/hbar at V = 0 and triangular
limit 4 t sqrt(2 m phi)/(3 hbar) at V = phi.
phi: barrier above the electron energy at the cathode (eV)
V:   drop across the oxide (V; energy V in eV), t: thickness (nm)
m:   oxide tunnelling mass (units of the free mass), field = V/t
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

# 2 m0 / hbar^2 in 1/(eV nm^2)
C2 = 2 * const.m_e * const.e * 1e-18 / const.hbar**2


def exponent(phi, V, t, m):
    """Closed form, written so that V = 0 is regular."""
    a, b = np.sqrt(phi), np.sqrt(phi - V)
    return 4 / 3 * np.sqrt(C2 * m) * t * (a*a + a*b + b*b) / (a + b)


def exponent_quad(height, end, m, start=0.0):
    """Definition: twice the integral of the decay constant."""
    return 2 * quad(lambda x: np.sqrt(C2 * m * max(height(x), 0.0)),
                    start, end, epsabs=1e-10, limit=200)[0]


def trapezoid(phi, V, t):
    return lambda x: phi - V * x / t


def steepness(x, phi, V, t, m, dx=1e-6):
    """|d kappa/dx| / kappa^2 by finite difference."""
    def kappa(y):
        return np.sqrt(C2 * m * (phi - V * y / t))
    return abs(kappa(x + dx) - kappa(x - dx)) / (2*dx) / kappa(x)**2


def transmission(phi, V, t, m, kinetic, m_electrode):
    """Numerical Schroedinger solution, started from the outgoing wave."""
    k_in = np.sqrt(C2 * m_electrode * kinetic)
    k_out = np.sqrt(C2 * m_electrode * (kinetic + V))
    start = np.array([1.0, 1j * k_out * m / m_electrode], dtype=complex)
    sol = solve_ivp(
        lambda x, y: [y[1], C2 * m * (phi - V * x / t) * y[0]],
        (t, 0.0), start, method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, slope = sol.y[:, -1]
    incoming = (psi + slope * m_electrode / m / (1j * k_in)) / 2
    return k_out / k_in / abs(incoming)**2


# Example inputs: SiO2 on 4H-SiC, rough typical values
phi, m, t, V = 2.7, 0.42, 3.0, 1.5
m_sic, kinetic = 0.33, 0.1
field = V / t
B = exponent(phi, V, t, m)
B_rect = 2 * t * np.sqrt(C2 * m * phi)
B_tri = 4 / 3 * t * np.sqrt(C2 * m * phi)

# Closed form and both limits against quadrature
for drop in (1e-6, 0.3, 1.0, 1.5, 2.2, 2.7):
    direct = exponent_quad(trapezoid(phi, drop, t), t, m)
    assert abs(direct / exponent(phi, drop, t, m) - 1) < 1e-7
    if drop > 0.1:
        textbook = (4 * np.sqrt(C2 * m) * t / (3 * drop)
                    * (phi**1.5 - (phi - drop)**1.5))
        assert abs(direct / textbook - 1) < 1e-7
assert abs(exponent_quad(lambda x: phi, t, m) / B_rect - 1) < 1e-10
assert abs(exponent_quad(trapezoid(phi, 1e-6, t), t, m)
           / B_rect - 1) < 1e-6
assert abs(exponent_quad(trapezoid(phi, phi, t), t, m)
           / B_tri - 1) < 1e-7

# Small-drop series: integrate the expanded integrand term by term
v, s = sp.symbols("v s", positive=True)
integrand = sp.series(sp.sqrt(1 - v*s), v, 0, 3).removeO()
from_definition = sp.integrate(sp.expand(integrand), (s, 0, 1))
assert sp.simplify(from_definition - (1 - v/4 - v**2/24)) == 0
small = 0.02
ratio = exponent(phi, small * phi, t, m) / B_rect
assert abs(ratio - float(from_definition.subs(v, small))) < 1e-6

# Residual of the WKB wave in the Schroedinger equation
p, q, x = sp.symbols("p q x", positive=True)
kap = sp.sqrt(p - q * x)
log_slope = -kap - sp.diff(kap, x) / (2 * kap)
residual = sp.diff(log_slope, x) + log_slope**2 - kap**2
eta = sp.diff(kap, x) / kap**2
difference = residual / kap**2 - sp.Rational(5, 4) * eta**2
assert sp.simplify(difference) == 0

# Exponent against the numerical Schroedinger solution
growth = []
for drop, tol in ((0.0, 0.005), (V, 0.01), (phi, 0.02)):
    lnT = [np.log(transmission(phi, drop, d, m, kinetic, m_sic))
           for d in (6.0, 7.0)]
    numeric = lnT[0] - lnT[1]
    wkb = exponent(phi, drop, 7.0, m) - exponent(phi, drop, 6.0, m)
    assert abs(numeric / wkb - 1) < tol
    growth.append((drop, numeric, wkb))
T_num = transmission(phi, V, t, m, kinetic, m_sic)
prefactor = T_num * np.exp(B)
assert abs(np.log(prefactor)) < 0.1 * B

# Part of the triangular barrier where the WKB condition fails
failed_parts = []
for d in (t, 2 * t):
    edge = brentq(lambda y: steepness(y, phi, phi, d, m) - 1,
                  0.0, d - 1e-3)
    failed_parts.append(
        exponent_quad(trapezoid(phi, phi, d), d, m, start=edge))
assert np.allclose(failed_parts, 2 / 3, atol=1e-4)

# Thick power-device oxide: turning point inside the oxide
t_thick, V_thick = 50.0, 15.0
F_thick = V_thick / t_thick
x_turn = phi / F_thick
fn_constant = 4 / 3 * np.sqrt(C2 * m) * phi**1.5
B_thick = fn_constant / F_thick
B_thick_quad = exponent_quad(
    trapezoid(phi, V_thick, t_thick), x_turn, m)
assert abs(B_thick_quad / B_thick - 1) < 1e-7


# Neglected effects for the example
def well_level(surface_field):
    """Lowest level of a hard-wall triangular well, by diagonalization."""
    n, length = 2000, 14.0
    h = length / (n + 1)
    z = h * np.arange(1, n + 1)
    unit = 1 / (C2 * m_sic * h * h)
    level = eigh_tridiagonal(
        2 * unit + surface_field * z, -unit * np.ones(n - 1),
        select="i", select_range=(0, 0), eigvals_only=True)[0]
    airy_level = (-ai_zeros(1)[0][0]
                  * (surface_field**2 / (C2 * m_sic))**(1 / 3))
    assert abs(level / airy_level - 1) < 1e-3
    return level


eps_ox, eps_sic, eps_optical, gap_ox = 3.9, 9.7, 2.15, 9.0
sic_field = field * eps_ox / eps_sic
level_full, level_half = well_level(sic_field), well_level(sic_field / 2)


def image_sum(u):
    """Image charges of two ideal metal plates, position u = x/t."""
    n = np.arange(1, 401)[:, None]
    u = np.atleast_1d(u)
    return 1 / (2*u) + np.sum(n / (n*n - u*u) - 1 / n, axis=0)


assert abs(image_sum(0.5)[0] - 2 * np.log(2)) < 1e-5
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
image_scale = coulomb / (2 * eps_optical * t)
grid = (np.arange(4000) + 0.5) / 4000
lowered = np.maximum(phi - V*grid - image_scale * image_sum(grid), 0)
B_image = 2 * t * np.mean(np.sqrt(C2 * m * lowered))
image_mid = image_scale * image_sum(0.5)[0]


def two_band(y):
    h = phi - V * y / t
    return h * (1 - h / gap_ox)


B_two_band = exponent_quad(two_band, t, m)
temperature = 448.0
kT = const.k * temperature / const.e
m_parallel = 0.58
parallel_shift = (m_parallel / m - 1) * kT
changes = [
    ("surface well, full field",
     exponent(phi - level_full, V, t, m) - B),
    ("surface well, half field",
     exponent(phi - level_half, V, t, m) - B),
    ("image force, metal plates", B_image - B),
    ("two-band oxide, same edge mass", B_two_band - B),
    ("electron kT above edge, 448 K", exponent(phi - kT, V, t, m) - B),
    ("in-plane mass 0.58, energy kT",
     exponent(phi + parallel_shift, V, t, m) - B),
    ("oxide mass lower by 0.05", exponent(phi, V, t, m - 0.05) - B),
    ("barrier lower by 0.1 eV", exponent(phi - 0.1, V, t, m) - B),
    ("oxide thinner by 0.1 nm, same V",
     exponent(phi, V, t - 0.1, m) - B),
]
breakdown = 10.0  # MV/cm, rough

print(f"barrier {phi} eV, oxide mass {m} m0, thickness {t} nm")
print(f"oxide drop {V} V, field {10*field:.2f} MV/cm")
print(f"sqrt(2 m)/hbar = {np.sqrt(C2*m):.4f} nm^-1 eV^-1/2")
print(f"a = sqrt(phi) = {np.sqrt(phi):.4f} eV^1/2")
print(f"b = sqrt(phi-V) = {np.sqrt(phi-V):.4f} eV^1/2")
print(f"exponent B = {B:.3f}, exp(-B) = {np.exp(-B):.3e}")
print(f"rectangular limit {B_rect:.3f}, triangular {B_tri:.3f}")
print(f"triangular/rectangular = {B_tri/B_rect:.4f}")
print("drop V | field MV/cm | B | exp(-B)")
previous = np.inf
for drop in (0.0, 0.5, 1.0, 1.5, 2.0, 2.7):
    value = exponent_quad(trapezoid(phi, drop, t), t, m)
    assert value < previous
    previous = value
    print(f"{drop:.1f} | {10*drop/t:.2f} | {value:.3f}"
          f" | {np.exp(-value):.2e}")
print(f"eta at cathode {steepness(0, phi, V, t, m):.4f},"
      f" at anode {steepness(t, phi, V, t, m):.4f}")
print(f"triangle, part of B with eta > 1: {failed_parts[0]:.4f}"
      f" (3 nm), {failed_parts[1]:.4f} (6 nm)")
print(f"Schroedinger check: electrode mass {m_sic} m0,"
      f" kinetic energy {kinetic} eV")
print("growth from 6 to 7 nm: drop V | -ln T numeric | B")
for drop, numeric, wkb in growth:
    print(f"{drop:.1f} | {numeric:.4f} | {wkb:.4f}")
print(f"numeric T at 3 nm, 1.5 V: {T_num:.3e}")
print(f"numeric T / exp(-B) = {prefactor:.3f}")
print(f"thick oxide {t_thick} nm, drop {V_thick} V,"
      f" field {10*F_thick:.2f} MV/cm")
print(f"thick oxide turning point {x_turn:.2f} nm, B {B_thick:.2f}")
print(f"thick oxide: V = phi at {10*phi/t_thick:.2f} MV/cm")
print(f"Fowler-Nordheim constant B*F = {10*fn_constant:.1f} MV/cm")
print(f"permittivities: oxide {eps_ox}, SiC {eps_sic},"
      f" oxide optical {eps_optical}")
print(f"SiC surface field {10*sic_field:.2f} MV/cm")
print(f"well level: full field {level_full:.3f} eV,"
      f" half field {level_half:.3f} eV")
print(f"image lowering at mid-oxide {image_mid:.3f} eV")
print(f"oxide gap {gap_ox} eV, kT at 448 K {kT:.4f} eV")
print(f"barrier shift from in-plane mass {parallel_shift:.4f} eV")
print("neglected effect | change of B | factor on exp(-B)")
for label, change in changes:
    print(f"{label} | {change:+.3f} | {np.exp(-change):.3g}")
print(f"rough breakdown field {breakdown} MV/cm")
print(f"field/breakdown: example {10*field/breakdown:.2f},"
      f" at V = phi {10*phi/t/breakdown:.2f}")
print("no test failed")
```

Running it gives:

```
barrier 2.7 eV, oxide mass 0.42 m0, thickness 3.0 nm
oxide drop 1.5 V, field 5.00 MV/cm
sqrt(2 m)/hbar = 3.3202 nm^-1 eV^-1/2
a = sqrt(phi) = 1.6432 eV^1/2
b = sqrt(phi-V) = 1.0954 eV^1/2
exponent B = 27.642, exp(-B) = 9.892e-13
rectangular limit 32.734, triangular 21.823
triangular/rectangular = 0.6667
drop V | field MV/cm | B | exp(-B)
0.0 | 0.00 | 32.734 | 6.08e-15
0.5 | 1.67 | 31.168 | 2.91e-14
1.0 | 3.33 | 29.484 | 1.57e-13
1.5 | 5.00 | 27.642 | 9.89e-13
2.0 | 6.67 | 25.571 | 7.84e-12
2.7 | 9.00 | 21.823 | 3.33e-10
eta at cathode 0.0170, at anode 0.0573
triangle, part of B with eta > 1: 0.6667 (3 nm), 0.6667 (6 nm)
Schroedinger check: electrode mass 0.33 m0, kinetic energy 0.1 eV
growth from 6 to 7 nm: drop V | -ln T numeric | B
0.0 | 10.9113 | 10.9113
1.5 | 9.2148 | 9.2140
2.7 | 7.3231 | 7.2742
numeric T at 3 nm, 1.5 V: 1.603e-12
numeric T / exp(-B) = 1.621
thick oxide 50.0 nm, drop 15.0 V, field 3.00 MV/cm
thick oxide turning point 9.00 nm, B 65.47
thick oxide: V = phi at 0.54 MV/cm
Fowler-Nordheim constant B*F = 196.4 MV/cm
permittivities: oxide 3.9, SiC 9.7, oxide optical 2.15
SiC surface field 2.01 MV/cm
well level: full field 0.391 eV, half field 0.246 eV
image lowering at mid-oxide 0.155 eV
oxide gap 9.0 eV, kT at 448 K 0.0386 eV
barrier shift from in-plane mass 0.0147 eV
neglected effect | change of B | factor on exp(-B)
surface well, full field | -3.017 | 20.4
surface well, half field | -1.856 | 6.4
image force, metal plates | -4.291 | 73.1
two-band oxide, same edge mass | -3.274 | 26.4
electron kT above edge, 448 K | -0.282 | 1.33
in-plane mass 0.58, energy kT | +0.107 | 0.899
oxide mass lower by 0.05 | -1.697 | 5.46
barrier lower by 0.1 eV | -0.738 | 2.09
oxide thinner by 0.1 nm, same V | -0.921 | 2.51
rough breakdown field 10.0 MV/cm
field/breakdown: example 0.50, at V = phi 0.90
no test failed
```
